**Spherical and cylindrical curvature of a misfitting bilayer**

For two layers with equal Young modulus \(E\) and Poisson ratio \(\nu\), thicknesses \(h_f\) and \(h_s\), total thickness \(h\) and equibiaxial misfit \(\epsilon\), the spherical curvature is \(k_s=6\epsilon h_fh_s/h^3\) and the long-cylinder curvature is \(k_c=(1+\nu)k_s\). The program minimizes the three-dimensional elastic energy of uniformly bent sheets and asserts both formulas, the ratio of released energies, and the independence of \(k_c\) from the axial midplane strain, for five Poisson ratios from −0.3 to 0.45. It also asserts, for one pair of layers each, that unequal Young moduli with equal \(\nu\) keep the ratio and that unequal Poisson ratios change it. For strips of finite axial length \(L\), a Ritz calculation is asserted to agree with the closed-form energy to a relative \(10^{-5}\) in curvature at six lengths. The output for a 5 nm InGaAs film under 10 nm of GaAs gives radii of 804 nm (sphere) and 612 nm (cylinder). It also shows that the strip curvature first drops below \(k_s\) as \(L\) grows and then rises toward \(k_c\). The remaining lines size the effects of a softer film, cubic anisotropy and surface stress, and give a rough line-tension estimate, about 6 nm, for the thickness at which dislocations could relax the misfit of an uncapped film before release.

## Check in Python

```python
"""
Result under test: a bilayer with equal isotropic constants (E, nu) and an
equibiaxial misfit eps has the small-deflection spherical curvature
    k_s = 6 eps h_f h_s / h^3,   h = h_f + h_s,
and, as a long cylinder, the curvature k_c = (1 + nu) k_s.
h_f: thickness of the bottom layer, whose stress-free state is larger by eps;
h_s: thickness of the top layer; z: height above the midplane; positive
curvature bends the sheet toward +z.  Lengths in nm, stiffness in GPa, so
that GPa nm = N/m.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.optimize import brentq, minimize_scalar


def cubic_tensor(c11, c12, c44):
    d = np.eye(3)
    tensor = c12 * np.einsum('ij,kl->ijkl', d, d)
    tensor += c44 * (np.einsum('ik,jl->ijkl', d, d)
                     + np.einsum('il,jk->ijkl', d, d))
    for i in range(3):
        tensor[i, i, i, i] += c11 - c12 - 2 * c44
    return tensor


def normal_block(tensor, angle=0.0):
    """Stiffness among normal strains after rotation about z.
    Used only for angles at which symmetry uncouples the shears."""
    c, s = np.cos(angle), np.sin(angle)
    r = np.array([[c, s, 0], [-s, c, 0], [0, 0, 1.0]])
    t = np.einsum('ia,jb,kc,ld,abcd->ijkl', r, r, r, r, tensor)
    return np.einsum('iikk->ik', t)


def isotropic_block(young, nu):
    mu = young / (2 * (1 + nu))
    lam = young * nu / ((1 + nu) * (1 - 2 * nu))
    return normal_block(cubic_tensor(lam + 2 * mu, lam, mu))


def thickness_points(hf, hs):
    x, w = leg.leggauss(2)
    h = hf + hs
    z = np.r_[-h / 2 + hf * (x + 1) / 2, -h / 2 + hf + hs * (x + 1) / 2]
    return z, np.r_[w * hf / 2, w * hs / 2], np.array([1.0, 1.0, 0.0, 0.0])


def bend(block_f, block_s, hf, hs, eps, mode, tau=0.0):
    """Minimize the 3D elastic energy per area of a uniformly bent sheet.
    Unknowns: midplane strains, curvatures, and e_zz at every z point.
    tau: extra surface stress on the bottom face."""
    z, weights, in_film = thickness_points(hf, hs)
    hessian, load, constant = np.zeros((8, 8)), np.zeros(8), 0.0
    for i in range(4):
        b = np.zeros((3, 8))
        b[0, 0] = b[1, 1] = b[2, 4 + i] = 1.0
        b[0, 2] = b[1, 3] = -z[i]
        block = block_f if in_film[i] else block_s
        natural = eps * in_film[i] * np.ones(3)
        hessian += weights[i] * b.T @ block @ b
        load += weights[i] * b.T @ block @ natural
        constant += weights[i] * natural @ block @ natural / 2
    half = (hf + hs) / 2
    load[:4] -= tau * np.array([1, 1, half, half])
    fixed = {'free': [], 'cylinder': [3], 'flat': [2, 3],
             'cylinder_fixed_axis': [1, 3]}[mode]
    keep = [i for i in range(8) if i not in fixed]
    p = np.zeros(8)
    p[keep] = np.linalg.solve(hessian[np.ix_(keep, keep)], load[keep])
    return p[2], p[3], constant - load @ p / 2


def stoney_like(hf, hs, eps):
    return 6 * eps * hf * hs / (hf + hs)**3


# ---- The central ratio for many sheets, including negative nu ----
rng = np.random.default_rng(4)
worst_ratio = 0.0
for nu_t in (-0.3, 0.0, 0.2, 0.33, 0.45):
    hf_t, hs_t = rng.uniform(2, 20, 2)
    blk = isotropic_block(rng.uniform(20, 300), nu_t)
    kx, ky, u_s = bend(blk, blk, hf_t, hs_t, 0.01, 'free')
    kc_t, _, u_c = bend(blk, blk, hf_t, hs_t, 0.01, 'cylinder')
    u_0 = bend(blk, blk, hf_t, hs_t, 0.01, 'flat')[2]
    k_fixed = bend(blk, blk, hf_t, hs_t, 0.01, 'cylinder_fixed_axis')[0]
    assert np.isclose(kx, ky, rtol=1e-8)
    assert np.isclose(kx, stoney_like(hf_t, hs_t, 0.01), rtol=1e-8)
    assert np.isclose(k_fixed, kc_t, rtol=1e-8)
    assert np.isclose((u_0 - u_c) / (u_0 - u_s), (1 + nu_t) / 2, rtol=1e-7)
    worst_ratio = max(worst_ratio, abs(kc_t / kx - 1 - nu_t))
assert worst_ratio < 1e-8

# ---- Scope: unequal E keeps the ratio, unequal nu breaks it ----
soft, stiff = isotropic_block(50, 0.3), isotropic_block(150, 0.3)
ratio_unequal_E = (bend(soft, stiff, 5, 10, 0.01, 'cylinder')[0]
                   / bend(soft, stiff, 5, 10, 0.01, 'free')[0])
assert np.isclose(ratio_unequal_E, 1.3, rtol=1e-8)
low, high = isotropic_block(100, 0.1), isotropic_block(100, 0.4)
ratio_unequal_nu = (bend(low, high, 5, 10, 0.01, 'cylinder')[0]
                    / bend(low, high, 5, 10, 0.01, 'free')[0])
assert min(abs(ratio_unequal_nu - 1.1), abs(ratio_unequal_nu - 1.4)) > 1e-3

# ---- Worked example: rough typical values for InGaAs/GaAs (001) ----
hf, hs, eps = 5.0, 10.0, 0.014
h = hf + hs
c11, c12, c44 = 119.0, 54.0, 59.0
film_constants = (112.0, 52.0, 56.0)
young = (c11 - c12) * (c11 + 2 * c12) / (c11 + c12)
nu = c12 / (c11 + c12)
ks = stoney_like(hf, hs, eps)
kc = (1 + nu) * ks
D = young * h**3 / (12 * (1 - nu**2))
M = young * eps * hf * hs / (2 * (1 - nu))
iso = isotropic_block(young, nu)
ks_num, _, u_s = bend(iso, iso, hf, hs, eps, 'free')
kc_num, _, u_c = bend(iso, iso, hf, hs, eps, 'cylinder')
u_0 = bend(iso, iso, hf, hs, eps, 'flat')[2]
assert np.isclose(ks_num, ks, rtol=1e-8) and np.isclose(kc_num, kc, rtol=1e-8)
assert np.isclose(u_0 - u_s, M * ks, rtol=1e-7)
assert np.isclose(u_0 - u_c, M * kc / 2, rtol=1e-7)


# ---- Strip of finite axial length: Ritz solution against closed form ----
def strip_ritz(length, modes):
    """Find k_x of a strip by minimizing over axial shape and strains."""
    s, ws = leg.leggauss(2 * modes + 20)
    unit = np.eye(2 * modes + 1)
    even = np.array([leg.legval(s, unit[2 * j]) for j in range(modes + 1)]).T
    shape = [leg.legint(unit[2 * j], 2) for j in range(modes)]
    lift = (length / 2)**2 * np.array([leg.legval(s, c) for c in shape]).T
    curv = even[:, :modes]
    z, wz, in_film = thickness_points(hf, hs)

    def solve(k):
        rows, rhs = [], []
        for zi, wi, fi in zip(z, wz, in_film):
            root = np.sqrt(ws / 2 * wi)
            ex = np.hstack([np.ones((len(s), 1)), 0 * even, -k * lift])
            ey = np.hstack([np.zeros((len(s), 1)), even, -zi * curv])
            tx, ty = zi * k + eps * fi, eps * fi
            rows += [root[:, None] * (ex + nu * ey),
                     root[:, None] * np.sqrt(1 - nu**2) * ey]
            rhs += [root * (tx + nu * ty), root * np.sqrt(1 - nu**2) * ty]
        a, r = np.vstack(rows), np.hstack(rhs)
        scale = np.linalg.norm(a, axis=0)
        sol = np.linalg.lstsq(a / scale, r, rcond=None)[0]
        return np.sum((r - (a / scale) @ sol)**2), sol / scale

    k = minimize_scalar(lambda q: solve(q)[0], bounds=(0.7 * ks, 1.1 * kc),
                        method='bounded', options={'xatol': 1e-8 * ks}).x
    coef = solve(k)[1][modes + 2:]
    end, middle = [(length / 2)**2 * sum(c * leg.legval(p, q)
                   for c, q in zip(coef, shape)) for p in (1.0, 0.0)]
    return k, end - middle


def decay_rate(k):
    return (3 * (1 - nu**2) * k**2 / h**2)**0.25


def strip_formula(length):
    def energy(k):
        t = decay_rate(k) * length
        f = 2 * (np.cosh(t) - np.cos(t)) / (t * (np.sinh(t) + np.sin(t)))
        return k**2 / 2 - kc * k - (kc - nu * k)**2 * f / 2
    return minimize_scalar(lambda q: energy(q * ks) / ks**2,
                           bounds=(0.7, 1.1 * (1 + nu)), method='bounded',
                           options={'xatol': 1e-9}).x * ks


lengths = [50.0, 150.0, 300.0, 600.0, 1200.0, 3000.0]
strip = []
for length in lengths:
    k_r, curl = strip_ritz(length, 24)
    k_f = strip_formula(length)
    assert abs(k_r / k_f - 1) < 1e-5     # limit of a flat scalar minimum
    strip.append((length, k_r / ks, k_f / ks))
assert abs(strip[0][1] - 1) < 2e-3
k_long, curl_long = k_r, curl
b_long = decay_rate(k_long)
assert np.isclose(curl_long, (kc - nu * k_long) / (2 * b_long**2), rtol=1e-4)
slope = (1 - nu) * (1 + 3 * nu) / 2
t_long = decay_rate(kc) * lengths[-1]
# the omitted next order is smaller by a factor of order 1/t_long
assert abs((1 - k_long / kc) * t_long / slope - 1) < 2 / t_long
basis_shift = abs(strip_ritz(lengths[-1], 32)[0] / k_long - 1)
assert basis_shift < 1e-5
tube_length = 20000.0
shortfall = slope / (decay_rate(kc) * tube_length)

# ---- Sizes of neglected effects ----
gaas = cubic_tensor(c11, c12, c44)
g100, g110 = normal_block(gaas), normal_block(gaas, np.pi / 4)
assert np.isclose(bend(g100, g100, hf, hs, eps, 'cylinder')[0], kc, rtol=1e-8)
k110, _, u110 = bend(g110, g110, hf, hs, eps, 'cylinder')
q11, q12 = c11 - c12**2 / c11, c12 - c12**2 / c11
assert np.isclose(k110 / ks, (q11 + q12) / ((q11 + q12) / 2 + c44), rtol=1e-8)
assert u_c < u110                        # bending along <100> is preferred
film = normal_block(cubic_tensor(*film_constants))
k_soft = bend(film, g100, hf, hs, eps, 'cylinder')[0]
k_soft_sphere = bend(film, g100, hf, hs, eps, 'free')[0]
tau = 0.5
k_tau = bend(iso, iso, hf, hs, eps, 'cylinder', tau)[0]
assert np.isclose(1 - k_tau / kc, tau * h / (2 * M), rtol=1e-7)

burgers, cos_slip, cos_line = 0.40, 0.5, 0.5
shear = young / (2 * (1 + nu))


def dislocation_balance(t):
    work = 2 * shear * (1 + nu) / (1 - nu) * eps * burgers * t * cos_slip
    line = (shear * burgers**2 * (1 - nu * cos_line**2)
            / (4 * np.pi * (1 - nu)) * (np.log(t / burgers) + 1))
    return work - line


h_crit = brentq(dislocation_balance, 2.0, 50.0)

print(f"Worst error of k_c/k_s - (1+nu), 5 sheets: {worst_ratio:.1e}")
print(f"Ratio, E = 50/150 GPa, nu = 0.3 in both: {ratio_unequal_E:.4f}")
print(f"Ratio, E = 100 GPa, nu = 0.1/0.4: {ratio_unequal_nu:.4f}")
print(f"Film, top thickness: {hf:.1f}, {hs:.1f} nm; misfit {100*eps:.2f} %")
print(f"GaAs C11, C12, C44 (rough): {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Young modulus along <100>: {young:.2f} GPa")
print(f"Poisson ratio along <100>: {nu:.4f}")
print(f"Bending stiffness D: {D:.1f} GPa nm^3")
print(f"Misfit moment M: {M:.3f} GPa nm^2")
print(f"Spherical curvature k_s: {1000*ks:.4f} 1/um")
print(f"Cylindrical curvature k_c: {1000*kc:.4f} 1/um")
print(f"Spherical radius: {1/ks:.1f} nm")
print(f"Cylindrical radius: {1/kc:.1f} nm")
print(f"Ratio from 3D energy minimization: {kc_num/ks_num:.6f}")
print(f"Sheet width for one turn: {2*np.pi/kc/1000:.3f} um")
print(f"Energy released, sphere: {u_0-u_s:.5f} N/m")
print(f"Energy released, cylinder: {u_0-u_c:.5f} N/m")
print(f"Released energy, cylinder/sphere: {(u_0-u_c)/(u_0-u_s):.4f}")
print(f"End-layer length 1/b at k_c: {1/decay_rate(kc):.1f} nm")
for length, ritz, formula in strip:
    print(f"L = {length:.0f} nm: k/k_s Ritz {ritz:.5f}, formula {formula:.5f}")
print(f"Inward curl of ends, L = 3000 nm: {curl_long:.3f} nm")
print(f"Relative basis shift, 24 to 32 modes: {basis_shift:.1e}")
print(f"Curvature shortfall, L = 20 um: {100*shortfall:.3f} %")
print("Film C11, C12, C44 (rough): %.0f, %.0f, %.0f GPa" % film_constants)
print(f"Softer film, change of k_c: {100*(k_soft/kc-1):.2f} %")
print(f"Softer film, ratio k_c/k_s: {k_soft/k_soft_sphere:.4f}")
print(f"Cubic sheet bent along <110>, k/k_s: {k110/ks:.4f}")
print(f"Energy released, cylinder along <110>: {u_0-u110:.5f} N/m")
print(f"Surface-stress difference (rough): {tau:.2f} N/m")
print(f"Its change of k_c: {100*(k_tau/kc-1):.2f} %")
print(f"Thickness over cylinder radius: {100*h*kc:.2f} %")
print(f"Burgers length (rough): {burgers:.2f} nm; cosines {cos_slip}, {cos_line}")
print(f"Estimated critical film thickness: {h_crit:.2f} nm")
print("PASS")
```

It prints:

```
Worst error of k_c/k_s - (1+nu), 5 sheets: 2.8e-16
Ratio, E = 50/150 GPa, nu = 0.3 in both: 1.3000
Ratio, E = 100 GPa, nu = 0.1/0.4: 1.2616
Film, top thickness: 5.0, 10.0 nm; misfit 1.40 %
GaAs C11, C12, C44 (rough): 119, 54, 59 GPa
Young modulus along <100>: 85.29 GPa
Poisson ratio along <100>: 0.3121
Bending stiffness D: 26576.9 GPa nm^3
Misfit moment M: 43.397 GPa nm^2
Spherical curvature k_s: 1.2444 1/um
Cylindrical curvature k_c: 1.6329 1/um
Spherical radius: 803.6 nm
Cylindrical radius: 612.4 nm
Ratio from 3D energy minimization: 1.312139
Sheet width for one turn: 3.848 um
Energy released, sphere: 0.05401 N/m
Energy released, cylinder: 0.03543 N/m
Released energy, cylinder/sphere: 0.6561
End-layer length 1/b at k_c: 74.7 nm
L = 50 nm: k/k_s Ritz 0.99951, formula 0.99951
L = 150 nm: k/k_s Ritz 0.96592, formula 0.96592
L = 300 nm: k/k_s Ritz 0.88350, formula 0.88350
L = 600 nm: k/k_s Ritz 1.18714, formula 1.18714
L = 1200 nm: k/k_s Ritz 1.25400, formula 1.25400
L = 3000 nm: k/k_s Ritz 1.28982, formula 1.28982
Inward curl of ends, L = 3000 nm: 3.214 nm
Relative basis shift, 24 to 32 modes: 1.7e-08
Curvature shortfall, L = 20 um: 0.249 %
Film C11, C12, C44 (rough): 112, 52, 56 GPa
Softer film, change of k_c: -1.13 %
Softer film, ratio k_c/k_s: 1.3145
Cubic sheet bent along <110>, k/k_s: 1.0248
Energy released, cylinder along <110>: 0.02767 N/m
Surface-stress difference (rough): 0.50 N/m
Its change of k_c: -8.64 %
Thickness over cylinder radius: 2.45 %
Burgers length (rough): 0.40 nm; cosines 0.5, 0.5
Estimated critical film thickness: 5.90 nm
PASS
```
